# Force from the non-linear core correction

With a non-linear core correction, the exchange–correlation energy is evaluated at the sum of the valence density and a frozen core density. The core density moves with the nuclei. The exchange–correlation energy therefore depends explicitly on the nuclear positions and contributes a force, derived here in real space, in reciprocal space and on a grid.

## 1. Premises and conventions

**P1. Cell.** The system is periodic, with a fixed cell of volume $\Omega$, lattice vectors $\mathbf L$ and reciprocal lattice vectors $\mathbf G$. Energies are per cell. Changing $\mathbf R_I$ moves atom $I$ together with its periodic images. The force is $\mathbf F_I=-dE/d\mathbf R_I$. Densities are electron number densities, and potentials are potential energies of an electron.

**P2. Valence electrons.** The orthonormal orbitals $\psi_{i\sigma}$ are expanded in a fixed set of plane waves, independent of the $\mathbf R_I$. The index $i$ covers bands and k-points, and $\sigma=\uparrow,\downarrow$. The occupations $f_{i\sigma}$ include the k-point weights and are fixed. The valence densities are

$$n_\sigma=\sum_i f_{i\sigma}|\psi_{i\sigma}|^2,\qquad n=n_\uparrow+n_\downarrow .$$

**P3. Cores.** Atom $I$ carries a core density $n_c^I$, either the full core or a smooth part of it. It is rigid, spherical, unpolarised and twice continuously differentiable, and it decays at least exponentially together with its derivatives. Its periodic sum and the core density of the crystal are

$$\rho_I(\mathbf r)=\sum_{\mathbf L}n_c^I(\mathbf r-\mathbf R_I-\mathbf L),\qquad \rho_c=\sum_I\rho_I . \tag{1}$$

An unpolarised core gives half of its density to each spin. The total spin densities, taken to be positive, are

$$\tilde n_\sigma=n_\sigma+\tfrac12\rho_c,\qquad \tilde n=n+\rho_c . \tag{2}$$

**P4. Functional.** The exchange–correlation energy is local or semilocal, with a smooth energy density:

$$E_{xc}=\int_\Omega e_{xc}(\tilde n_\uparrow,\tilde n_\downarrow,\nabla\tilde n_\uparrow,\nabla\tilde n_\downarrow)\,d^3r . \tag{3}$$

**P5. Energy.** The pseudopotentials are norm-conserving and move rigidly with their atoms. They are unscreened with the exchange–correlation potential of the atomic valence density plus $n_c^I$, so that the core's exchange–correlation potential is counted once. The electrostatics of the cores is contained in the pseudopotentials and the ionic charges. Thus

$$E=T_s+E_H[n]+E_{\rm loc}+E_{\rm nl}+E_{\rm ion}+E_{xc}[\tilde n_\uparrow,\tilde n_\downarrow], \tag{4}$$

with the kinetic, Hartree, local pseudopotential, non-local pseudopotential and ion–ion energies in the first five places.

**P6. Self-consistency.** The orbitals solve the Kohn–Sham equations of (4) within the basis and are differentiable in the $\mathbf R_I$.

**Fourier convention.** For a periodic function $g$,

$$g(\mathbf r)=\sum_{\mathbf G}\hat g(\mathbf G)\,e^{i\mathbf G\cdot\mathbf r},\qquad \hat g(\mathbf G)=\frac1\Omega\int_\Omega g(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r . \tag{5}$$

For real $g$, $\hat g(-\mathbf G)=\hat g^*(\mathbf G)$.

## 2. Variation of the exchange–correlation energy

Let the total spin densities change by periodic amounts $\delta\tilde n_\sigma$. To first order, (3) changes by

$$\delta E_{xc}=\sum_\sigma\int_\Omega\left[\frac{\partial e_{xc}}{\partial\tilde n_\sigma}\,\delta\tilde n_\sigma+\frac{\partial e_{xc}}{\partial\nabla\tilde n_\sigma}\cdot\nabla\delta\tilde n_\sigma\right]d^3r .$$

Integrate the second term by parts. The surface contributions of opposite cell faces cancel by periodicity, leaving

$$\delta E_{xc}=\sum_\sigma\int_\Omega v_\sigma\,\delta\tilde n_\sigma\,d^3r,\qquad v_\sigma=\frac{\partial e_{xc}}{\partial\tilde n_\sigma}-\nabla\cdot\frac{\partial e_{xc}}{\partial\nabla\tilde n_\sigma} . \tag{6}$$

The derivatives are taken at the arguments of (3), so $v_\sigma$ is evaluated at the **total** densities, valence plus core.

Equation (6) holds whatever causes $\delta\tilde n_\sigma$. A change of the orbitals at fixed nuclei gives $\delta\tilde n_\sigma=\delta n_\sigma$. Hence the same $v_\sigma$ appears in the Kohn–Sham Hamiltonian:

$$\frac{\delta E}{\delta\psi_{i\sigma}^*}=f_{i\sigma}H_\sigma\psi_{i\sigma},\qquad H_\sigma=T+V_H+V_{\rm loc}+V_{\rm nl}+v_\sigma .$$

## 3. The orbital response drops out

Let $X$ be one Cartesian component of $\mathbf R_I$. The energy depends on $X$ explicitly and through the orbitals. By the chain rule,

$$\frac{dE}{dX}=\left.\frac{\partial E}{\partial X}\right|_\psi+\sum_{i\sigma}f_{i\sigma}\left[\Big\langle\frac{d\psi_{i\sigma}}{dX}\Big|H_\sigma\Big|\psi_{i\sigma}\Big\rangle+\text{c.c.}\right].$$

The basis does not move (P2), so $d\psi_{i\sigma}/dX$ lies in its span. Within that span $H_\sigma\psi_{i\sigma}=\varepsilon_{i\sigma}\psi_{i\sigma}$ (P6). The sum becomes

$$\sum_{i\sigma}f_{i\sigma}\,\varepsilon_{i\sigma}\,\frac{d}{dX}\langle\psi_{i\sigma}|\psi_{i\sigma}\rangle=0,$$

because each norm stays equal to 1. This is the Hellmann–Feynman theorem for the functional (4):

$$\mathbf F_I=-\left.\frac{\partial E}{\partial\mathbf R_I}\right|_\psi . \tag{7}$$

At fixed orbitals $T_s$ and $E_H[n]$ do not change. Four terms remain:

$$\mathbf F_I=\mathbf F_I^{\rm loc}+\mathbf F_I^{\rm nl}+\mathbf F_I^{\rm ion}+\mathbf F_I^{c},\qquad \mathbf F_I^{c}=-\left.\frac{\partial E_{xc}}{\partial\mathbf R_I}\right|_{n_\uparrow,n_\downarrow}. \tag{8}$$

The last is the core-correction force. It is a derivative at fixed valence density, and it vanishes for an atom with $n_c^I=0$.

## 4. Real-space form

**Change of the density.** Displace atom $I$ by $\delta\mathbf R_I$. Each term of $\rho_I$ depends on $\mathbf r-\mathbf R_I$, so $\partial\rho_I/\partial\mathbf R_I=-\nabla\rho_I$, where $\nabla$ acts on $\mathbf r$. The other cores and the valence densities stay fixed. From (2),

$$\delta\tilde n_\sigma=-\tfrac12\,\delta\mathbf R_I\cdot\nabla\rho_I\qquad\text{for both spins}.$$

**Change of the energy.** Insert this in (6):

$$\delta E_{xc}=-\delta\mathbf R_I\cdot\int_\Omega\bar v\,\nabla\rho_I\,d^3r,\qquad \bar v=\frac{v_\uparrow+v_\downarrow}{2}. \tag{9}$$

The weights of the two potentials are the core's spin fractions, one half each, whatever the valence polarisation. Without spin polarisation $v_\uparrow=v_\downarrow$, and $\bar v=v_{xc}[n+\rho_c]$.

The minus sign in the definition of the force cancels the one in (9):

$$\mathbf F_I^{c}=\int_\Omega\bar v(\mathbf r)\,\nabla\rho_I(\mathbf r)\,d^3r . \tag{10}$$

**Unfolding.** Insert (1) and substitute $\mathbf r\to\mathbf r+\mathbf L$ in the term with lattice vector $\mathbf L$. The potential $\bar v$ is periodic, and the shifted cells fill space once. Therefore

$$\boxed{\;\mathbf F_I^{c}=\int\bar v(\mathbf r)\,\nabla n_c^I(\mathbf r-\mathbf R_I)\,d^3r\;} \tag{11}$$

with the integral over all space and a single core function.

Where $\bar v$ is differentiable, a further integration by parts, without surface term since $n_c^I$ decays, gives

$$\mathbf F_I^{c}=-\int n_c^I(\mathbf r-\mathbf R_I)\,\nabla\bar v(\mathbf r)\,d^3r . \tag{12}$$

Each element of the core density is pushed towards lower $\bar v$.

## 5. Reciprocal-space form

**Coefficients of the core density.** Apply (5) to (1), unfold the lattice sum using $e^{i\mathbf G\cdot\mathbf L}=1$, and put $\mathbf s=\mathbf r-\mathbf R_I$:

$$\hat\rho_I(\mathbf G)=\hat n_c^I(G)\,e^{-i\mathbf G\cdot\mathbf R_I},\qquad \hat n_c^I(G)=\frac1\Omega\int n_c^I(s)\,e^{-i\mathbf G\cdot\mathbf s}\,d^3s .$$

The core is spherical, and the angular integral of the exponential is $4\pi\sin(Gs)/(Gs)$. So

$$\hat n_c^I(G)=\frac{4\pi}{\Omega}\int_0^\infty s^2\,n_c^I(s)\,\frac{\sin Gs}{Gs}\,ds . \tag{13}$$

This form factor is real and depends on $G=|\mathbf G|$. It contains the factor $1/\Omega$: the number of electrons in the core is $\Omega\,\hat n_c^I(0)$.

**Gradient.** Differentiation multiplies each coefficient by $i\mathbf G$:

$$\nabla\rho_I=\sum_{\mathbf G}i\mathbf G\,\hat n_c^I(G)\,e^{-i\mathbf G\cdot\mathbf R_I}\,e^{i\mathbf G\cdot\mathbf r}.$$

**Cell integral.** Insert this series in (10). Both factors are square-integrable, so Parseval's theorem permits integration term by term. Write $\hat v(\mathbf G)$ for the coefficients of $\bar v$. Since $\bar v$ is real,

$$\int_\Omega\bar v\,e^{i\mathbf G\cdot\mathbf r}\,d^3r=\Omega\,\hat v(-\mathbf G)=\Omega\,\hat v^*(\mathbf G).$$

The result is

$$\boxed{\;\mathbf F_I^{c}=\Omega\sum_{\mathbf G}i\mathbf G\,\hat n_c^I(G)\,e^{-i\mathbf G\cdot\mathbf R_I}\,\hat v^*(\mathbf G)\;} \tag{14}$$

Equations (11) and (14) hold under P1–P6.

**Reality.** The term $\mathbf G=0$ vanishes. The terms $\mathbf G$ and $-\mathbf G$ are complex conjugates, and $iz^*-iz=2\,\mathrm{Im}\,z$. With $z=\hat v(\mathbf G)e^{i\mathbf G\cdot\mathbf R_I}$ and a primed sum over one member of each pair,

$$\mathbf F_I^{c}=2\Omega\,{\sum_{\mathbf G}}'\,\mathbf G\,\hat n_c^I(G)\,\mathrm{Im}\!\left[\hat v(\mathbf G)\,e^{i\mathbf G\cdot\mathbf R_I}\right]. \tag{15}$$

**Sign check.** For a single wave $\bar v=v_1\cos(\mathbf G\cdot\mathbf r)$ one has $\hat v(\pm\mathbf G)=v_1/2$, and (15) gives $\Omega\,\hat n_c^I v_1\mathbf G\sin(\mathbf G\cdot\mathbf R_I)$. The energy of the core in this fixed potential is $\Omega\,\hat n_c^I v_1\cos(\mathbf G\cdot\mathbf R_I)$. Its negative gradient with respect to $\mathbf R_I$ is the same vector.

## 6. The force on a grid

Replace the integral (3) by a sum over $N$ equally spaced points $\mathbf r_j$ of the cell, each of weight $\Omega/N$, and call the result $E_{xc}^N$. Build the core density from a finite set $S$ of reciprocal vectors that contains $-\mathbf G$ with each $\mathbf G$:

$$\rho_I(\mathbf r_j)=\sum_{\mathbf G\in S}\hat n_c^I(G)\,e^{i\mathbf G\cdot(\mathbf r_j-\mathbf R_I)} .$$

Assume that the total densities stay positive on the grid. Define the grid potential by

$$v_{\sigma j}=\frac N\Omega\,\frac{\partial E_{xc}^N}{\partial\tilde n_\sigma(\mathbf r_j)} .$$

For a local functional this is $\partial e_{xc}/\partial\tilde n_\sigma$ at $\mathbf r_j$. If the Hamiltonian uses the same $v_{\sigma j}$, Section 3 applies unchanged. With $\bar v_j=(v_{\uparrow j}+v_{\downarrow j})/2$, the chain rule gives

$$-\frac{\partial E_{xc}^N}{\partial\mathbf R_I}=-\frac\Omega N\sum_j\bar v_j\,\frac{\partial\rho_I(\mathbf r_j)}{\partial\mathbf R_I}=\Omega\sum_{\mathbf G\in S}i\mathbf G\,\hat n_c^I(G)\,e^{-i\mathbf G\cdot\mathbf R_I}\left[\frac1N\sum_j\bar v_j\,e^{i\mathbf G\cdot\mathbf r_j}\right]. \tag{16}$$

The bracket is the complex conjugate of the discrete Fourier coefficient of $\bar v_j$. Thus (14), restricted to $S$ and evaluated with discrete coefficients, is the negative derivative of the grid energy at any $N$. Energy and force are consistent when they share the grid, the set $S$ and the form factors.

**Cost.** One fast Fourier transform of $\bar v_j$, with $O(N\log N)$ operations, serves all atoms. The sum (16) then has $N_S$ terms per atom, where $N_S$ is the size of $S$. At fixed cutoffs and fixed volume per atom, $N$ and $N_S$ are proportional to the number of atoms $N_{\rm at}$. All core forces together cost $O(N_{\rm at}^2)$ operations.

If instead the cores have a finite radius and (1) is sampled directly at the grid points, the first equality of (16) gives $(\Omega/N)\sum_j\bar v_j\nabla\rho_I(\mathbf r_j)$. Each core covers a number of points independent of the system size, so the cost is $O(N_{\rm at})$. This force belongs to the grid energy built from the sampled cores.

## 7. Consequences

**Non-linearity is required.** A constant added to $\bar v$ changes $\hat v(0)$, which does not enter (15). An energy density linear in $\tilde n$ has a constant potential and gives no core force.

**Symmetry.** The gradient $\nabla n_c^I$ is odd under inversion about $\mathbf R_I$. If $\bar v$ is even under that inversion, (11) vanishes.

**Sum rule.** A rigid translation of both total spin densities leaves the integral (3) unchanged. By (6), $\sum_\sigma\int_\Omega v_\sigma\nabla\tilde n_\sigma\,d^3r=0$. Split $\tilde n_\sigma$ according to (2) and use (10):

$$\sum_I\mathbf F_I^{c}=-\sum_\sigma\int_\Omega v_\sigma\,\nabla n_\sigma\,d^3r . \tag{17}$$

A common translation of nuclei and orbitals multiplies each plane-wave coefficient by a phase and leaves (4) unchanged. The full forces (8) therefore sum to zero. If $\mathbf F_I^c$ is left out, the remaining forces sum to the negative of (17).

## 8. Illustration: a model Ga site in GaN with 3d in the core

### Model

All parameters of the model are assumed, and the results are the model's.

*Functional.* Take unpolarised local exchange without correlation. With $q_e$ the elementary charge,

$$e_{xc}=-\tfrac34C\,\tilde n^{4/3},\qquad \bar v=-C\,\tilde n^{1/3},\qquad C=\Big(\frac3\pi\Big)^{1/3}\frac{q_e^2}{4\pi\varepsilon_0}.$$

The constant is $C$ = 14.18 eV Å.

*Core.* Represent the filled Ga 3d shell by an assumed $Q$ = 10 electrons within an assumed radius $r_c$ = 1.0 Å:

$$n_c(s)=\frac{315\,Q}{64\pi r_c^3}\Big(1-\frac{s^2}{r_c^2}\Big)^3\quad(s\le r_c),$$

and zero beyond. The prefactor follows from $\int_0^1x^2(1-x^2)^3dx=16/315$. The central density is 15.7 Å⁻³. Deeper shells are left out of $n_c$, and no other core reaches the region in which this one moves.

*Valence.* Put the origin at the undisplaced Ga site. In the region swept by the core, let the valence density rise towards the N neighbours in the isotropic form

$$n(\mathbf r)=n_0+b\,r^2,$$

with assumed values $n_0$ = 0.1 Å⁻³ and $b$ = 0.4 Å⁻⁵. This density stands for the self-consistent one and is held fixed, as (8) prescribes.

*Geometry.* The Ga nucleus is displaced by $u$ = 0.1 Å along $z$, the $c$ axis. By axial symmetry the core force is along $z$.

### Force integral

Use spherical coordinates about the displaced nucleus, with radius $s$ and $\mu=\cos\theta$. Then $r^2=s^2+u^2+2us\mu$, and the total density is linear in $\mu$:

$$\tilde n=A+B\mu,\qquad A=n_0+b\,(s^2+u^2)+n_c(s),\qquad B=2bus .$$

Also $\partial_zn_c=\mu\,n_c'(s)$. Equation (11) becomes

$$F_z^c=-2\pi C\int_0^{r_c}s^2\,n_c'(s)\,J(A,B)\,ds,\qquad J=\int_{-1}^1\mu\,(A+B\mu)^{1/3}\,d\mu . \tag{18}$$

Substitute $A+B\mu$ as the variable, and set $p=(A+B)^{1/3}$, $q=(A-B)^{1/3}$:

$$J=\frac1{B^2}\left[\tfrac37\,(p^7-q^7)-\tfrac34A\,(p^4-q^4)\right].$$

With $A=(p^3+q^3)/2$ the bracket factorises as $\tfrac3{56}(p-q)^3(p^4+3p^3q+6p^2q^2+3pq^3+q^4)$. Since $p-q=2B/(p^2+pq+q^2)$,

$$J=\frac{3B}{7}\,\frac{p^4+3p^3q+6p^2q^2+3pq^3+q^4}{(p^2+pq+q^2)^3}. \tag{19}$$

For $u>0$, $J$ is positive and $n_c'$ is negative inside the core, so $F_z^c>0$. The force points towards the higher valence density.

For small $u$, $p$ and $q$ tend to $A_0^{1/3}$, where $A_0=n_0+bs^2+n_c(s)$. Then $J\to\tfrac29BA_0^{-2/3}$, and to first order in $u$

$$F_z^c=ku,\qquad k=-\frac{8\pi bC}{9}\int_0^{r_c}s^3\,n_c'(s)\,A_0^{-2/3}\,ds . \tag{20}$$

### Energy for comparison

The part of $E_{xc}$ that depends on $u$ is the integral of $e_{xc}(n+n_c)-e_{xc}(n)$ over the core sphere:

$$\Delta E(u)=-\frac{3\pi C}{2}\int_0^{r_c}s^2\,\big[K(A,B)-K(A-n_c,B)\big]\,ds,$$

$$K(A,B)=\int_{-1}^1(A+B\mu)^{4/3}\,d\mu=\frac{3}{7B}\left[(A+B)^{7/3}-(A-B)^{7/3}\right].$$

A central difference with step $h$ gives a force without using the potential:

$$F_h=-\frac{\Delta E(u+h)-\Delta E(u-h)}{2h}=F_z^c+\frac{h^2}{6}\,\frac{d^2F_z^c}{du^2}+O(h^4). \tag{21}$$

The second equality is Taylor's theorem.

### Values

The radial integrals are evaluated by quadrature.

| Evaluation | Force (eV/Å) | Difference from (18) (meV/Å) |
|---|---|---|
| Force integral (18) | 2.33055 | – |
| Central difference (21), $h$ = 0.04 Å | 2.32992 | −0.629 |
| Central difference (21), $h$ = 0.02 Å | 2.33039 | −0.157 |
| First order in $u$, (20) | 2.33449 | 3.95 |

Halving $h$ divides the difference by 4.00, in agreement with the $h^2$ term of (21). The slope in (20) is $k$ = 23.3 eV/Å².

Evaluating the potential at the valence density alone replaces $A$ by $A-n_c$ in (18). That gives 9.16 eV/Å, too large by a factor of 3.9. With the potential at the total density, the core-correction term $F_z^c$ of (8) is 2.33 eV/Å for the model Ga atom, directed along its displacement.